\section*{Why electrons cannot follow an abrupt donor step in silicon}

\section{What happens at the step}

In an n-type silicon layer at 300 K the donor density falls at one plane from $1.5\times10^{14}$ to $1.0\times10^{14}\,\mathrm{cm^{-3}}$. The electron density at that plane is $1.24\times10^{14}\,\mathrm{cm^{-3}}$. It is 17\,\% below the donor density on the heavy side and 24\,\% above that on the light side. At 200 nm into the light side, 14\,\% more electrons than donors remain. Every donor is ionized and no current flows, yet the electrons do not reproduce the step.

Let the donor density be $N_1$ for $x<0$ and $N_2<N_1$ for $x>0$. The model takes the donors as a smooth, fully ionized background, the electrons as a classical (Boltzmann) gas in equilibrium, and ignores holes and interface charge. Everything depends on $x$ alone. The potential $\psi$ is zero deep in the light side, the field is $E=-d\psi/dx$, and $q>0$ is the elementary charge.

\section{Why the densities must differ}

The electron current density has a drift and a diffusion part, which cancel in equilibrium:
\begin{equation}
0=q\mu nE+qD\frac{dn}{dx},\qquad D=\mu V_T,\qquad V_T=\frac{kT}{q}.
\end{equation}
Here $\mu$ is the mobility and the second relation is Einstein's. Division by $q\mu n$ and insertion of $E=-d\psi/dx$ give $V_T\,d(\ln n)/dx=d\psi/dx$. Since $n\to N_2$ where $\psi\to0$,
\begin{equation}
n=N_2e^{u},\qquad u=\frac{\psi}{V_T}.
\end{equation}
Deep in the heavy side $n\to N_1$, so $u$ tends to
\begin{equation}
U=\ln\frac{N_1}{N_2}.
\end{equation}
The two sides thus differ in potential by $V_TU$. The charge density is $q(N-n)$, and Poisson's equation $\psi''=-q(N-n)/\varepsilon$ becomes
\begin{equation}
u''=\frac{q}{\varepsilon V_T}\,(n-N).
\label{eq:poisson}
\end{equation}

Suppose now that $n=N$ everywhere. There is then no charge, so the field is the same at all $x$; it vanishes far away, so it vanishes everywhere and $u$ is constant. But $n=N$ also demands that $u$ change by $U$. The two demands contradict each other: the potential step that holds the electrons in place needs charge, and perfect neutrality supplies none.

The contradiction also shows what happens instead. For a finite potential the right side of (\ref{eq:poisson}) is finite, so its integral over an interval around $x=0$ vanishes as the interval shrinks. Hence $u'$, and with it $u$, is continuous there. So is $n=N_2e^u$, whereas $N$ jumps. This argument holds for a step of any height within the model. Linearization gives simple formulas for the shape and size of the departure, but only for small steps.

\section{Linearized screening on both sides}

On side $i$ ($i=1$ heavy, $i=2$ light) measure the potential from that side's neutral level: $v=u-U$ on the left and $v=u$ on the right. Then $n=N_ie^v$ on each side, and (\ref{eq:poisson}) reads
\begin{equation}
L_i^2v''=e^v-1,\qquad L_i=\sqrt{\frac{\varepsilon V_T}{qN_i}}.
\label{eq:full}
\end{equation}
$L_i$ is the Debye length. For $|v|\ll1$, $e^v-1\approx v$, so $L_i^2v''=v$. Its solutions are $e^{\pm x/L_i}$; those that stay bounded are
\begin{equation}
v=-A\,e^{x/L_1}\ (x<0),\qquad v=B\,e^{-x/L_2}\ (x>0).
\end{equation}
The signs are chosen so that positive $A$ means missing electrons on the heavy side and positive $B$ means extra electrons on the light side.

At $x=0$ the potential is $U-A$ from the left and $B$ from the right. The slope $u'$ is $-A/L_1$ from the left and $-B/L_2$ from the right. Continuity of both gives
\begin{equation}
A+B=U,\qquad \frac{A}{L_1}=\frac{B}{L_2}.
\label{eq:match}
\end{equation}
The second condition gives $B=AL_2/L_1$. Inserted in the first, it gives $A(L_1+L_2)/L_1=U$, and therefore
\begin{equation}
A=\frac{UL_1}{L_1+L_2},\qquad B=\frac{UL_2}{L_1+L_2}.
\label{eq:AB}
\end{equation}
Perfect following would require $A=B=0$, which $A+B=U$ forbids for any step with $U>0$.

The field at the interface is
\begin{equation}
E_0=-V_Tu'(0)=\frac{V_TA}{L_1}=\frac{V_TU}{L_1+L_2}.
\label{eq:field}
\end{equation}
It points from the heavy to the light side and pushes electrons back towards the heavy side, against diffusion.

The number of electrons per area missing on the left is
\begin{equation}
\int_{-\infty}^{0}(N_1-n)\,dx=N_1A\int_{-\infty}^{0}e^{x/L_1}dx=N_1AL_1 .
\end{equation}
The excess on the right is $N_2BL_2$ in the same way. Because $N_iL_i^2=\varepsilon V_T/q$ on both sides,
\begin{equation}
N_1AL_1=\frac{\varepsilon V_T}{q}\frac{A}{L_1}=\frac{\varepsilon E_0}{q}
=\frac{\varepsilon V_T}{q}\frac{B}{L_2}=N_2BL_2 .
\end{equation}
What leaves one side arrives on the other. The result is a positive layer facing a negative one, and this double layer supports the potential step.

\section{How large it is}

The densities of the opening example are chosen for illustration; their order of magnitude is that of a lightly doped drift region in a power diode. With $V_T=25.85$ mV and relative permittivity 11.7, $L_1=333.8$ nm and $L_2=408.8$ nm. The step has $U=\ln1.5=0.4055$, or 10.48 mV. Equations (\ref{eq:AB}) and (\ref{eq:field}) give
\begin{align}
A&=0.4055\times\frac{333.8}{742.6}=0.182,\qquad B=0.4055-0.182=0.223,\\
E_0&=\frac{10.48\times10^{-3}\,\mathrm V}{7.426\times10^{-5}\,\mathrm{cm}}=141\ \mathrm{V/cm}.
\end{align}
The transferred electrons number
\begin{equation}
N_1AL_1=1.5\times10^{14}\times0.1823\times3.338\times10^{-5}
=9.13\times10^{8}\ \mathrm{cm^{-2}}.
\end{equation}
A finite-difference solution of the linear equation gives the same number. The light side takes the larger share of the potential because it has the longer screening length.

The profile, in units of $10^{14}\,\mathrm{cm^{-3}}$, compares the linear density $N_i(1+v)$ with the numerical solution of the full equation (\ref{eq:full}):
\begin{center}
\begin{tabular}{rccc}
$x$ (nm) & donors & linear $n$ & full $n$\\
$-1000$ & 1.500 & 1.486 & 1.485\\
$-200$ & 1.500 & 1.350 & 1.350\\
$200$ & 1.000 & 1.137 & 1.140\\
$1000$ & 1.000 & 1.019 & 1.018
\end{tabular}
\end{center}
A donor step of zero width has become an electron transition spread over more than a micrometre.

Temperature affects the width of the transition but not the fractional departure at the plane. Since $L_1/L_2=\sqrt{N_2/N_1}=e^{-U/2}$, (\ref{eq:AB}) can be written
\begin{equation}
A=\frac{U}{1+e^{U/2}},
\label{eq:Alin}
\end{equation}
which contains neither $T$ nor $\varepsilon$. Cooling at fixed, fully ionized donor densities narrows the transition as $\sqrt T$ but leaves the fractional departure at the plane unchanged. The field and the transferred charge vary as $V_T/L_i\propto\sqrt T$. In the full numerical solution, halving the temperature to 150 K multiplies the transferred charge by 0.7071, as this law requires. The width vanishes as $T\to0$ in the model, but incomplete ionization and quantum statistics invalidate the model before that limit.

\section{When linearization fails}

The full equation gives the interface values in closed form. Multiply (\ref{eq:full}) by $v'$ and integrate from the bulk, where $v=v'=0$:
\begin{equation}
\tfrac12L_i^2v'^2=e^v-v-1 .
\label{eq:first}
\end{equation}
Let $-A$ and $B$ again denote $v$ at the interface, now for the full equation. The slope is the same from both sides, and $1/L_i^2$ is proportional to $N_i$, so
\begin{equation}
N_1(e^{-A}+A-1)=N_2(e^{B}-B-1).
\end{equation}
Continuity of $n$ means $N_1e^{-A}=N_2e^{B}$. These terms cancel, leaving $N_1(1-A)=N_2(1+B)$. With $B=U-A$ this becomes $A(N_1-N_2)=N_1-N_2-N_2U$, or
\begin{equation}
A=1-\frac{U}{e^U-1},\qquad n(0)=N_1e^{-A}.
\label{eq:exactA}
\end{equation}
Equation (\ref{eq:first}) then gives the field,
\begin{equation}
E_0=\frac{V_T}{L_1}\sqrt{2\,(e^{-A}+A-1)} .
\label{eq:exactE}
\end{equation}

For small $U$, $e^U-1=U(1+U/2+U^2/6+\dots)$, so $U/(e^U-1)=1-U/2+U^2/12+\dots$ and (\ref{eq:exactA}) gives $A=U/2-U^2/12+\dots$. In the linear result (\ref{eq:Alin}), $1/(1+e^z)=1/2-z/4+\dots$ with $z=U/2$ gives $A=U/2-U^2/8+\dots$. The linear value is therefore too small by $U^2/24$ at leading order. For the example this is 0.007, which matches the difference between 0.1891 and 0.1823. The linear field, 141.1 V/cm, is 0.6\,\% below the full value of 141.9 V/cm.

The linear densities carry a further sign of their limits: they do not quite meet at the plane. Write $r=e^{U/2}$, so that $N_1=r^2N_2$, $A=U/(1+r)$ and $B=rU/(1+r)$. Then
\begin{align}
N_1(1-A)-N_2(1+B)&=N_2\left[r^2-1-\frac{U(r^2+r)}{1+r}\right]\nonumber\\
&=N_2\,r\left[2\sinh\frac U2-U\right],
\end{align}
because $(r^2+r)/(1+r)=r$ and $r-1/r=2\sinh(U/2)$. At leading order this is $N_2U^3/24$. In the example the full expression gives $3.4\times10^{11}\,\mathrm{cm^{-3}}$, about 0.3\,\% of the density there; the leading term alone gives $2.8\times10^{11}\,\mathrm{cm^{-3}}$. The jump is not physical. It is an artefact of linearizing about two different levels.

A step from a $10^{16}\,\mathrm{cm^{-3}}$ buffer layer to a $10^{14}\,\mathrm{cm^{-3}}$ drift layer has $U=4.6$, and the linear result breaks down. It gives $5.8\times10^{15}\,\mathrm{cm^{-3}}$ on one face of the plane and $5.2\times10^{14}\,\mathrm{cm^{-3}}$ on the other. The full equation gives a single value, $3.9\times10^{15}\,\mathrm{cm^{-3}}$. The linear field is 2647 V/cm against 5206 V/cm, about half. The light side near the plane holds some 39 times its own donor density, and these electrons screen over a much shorter distance than $L_2$, which the linear equation cannot know.

For very large $U$, (\ref{eq:exactA}) gives $A\to1$ and $n(0)\to N_1/e$, while (\ref{eq:exactE}) gives $E_0\to(V_T/L_1)\sqrt{2/e}$. The heavy side alone then sets the interface field. This limit belongs to the model. In silicon at 300 K a heavy side of $10^{18}\,\mathrm{cm^{-3}}$ has $L_1\approx4$ nm, shorter than both the donor spacing and the electron thermal wavelength (each about 10 nm), and its donors are no longer fully ionized. At $10^{20}\,\mathrm{cm^{-3}}$ Fermi--Dirac statistics alone raise $n(0)/N_1$ from 0.37 to 0.41 and the field by 18\,\%. The linear $A$ tends instead to zero, which is qualitatively wrong.

\section{When electrons do follow the donors}

For smoothly varying $N(x)$, write $n=Ne^{w}$, so that $u=\ln(N/N_2)+w$. With the local Debye length $L(x)$, (\ref{eq:poisson}) becomes
\begin{equation}
L^2\left[(\ln N)''+w''\right]=e^w-1\approx w .
\end{equation}
If $N$ varies over a distance much longer than $L$, so does $w$, and $L^2w''$ is negligible beside $w$. Then
\begin{equation}
\frac{n-N}{N}\approx w\approx L^2(\ln N)'' .
\label{eq:slow}
\end{equation}
For a profile whose slope is also smooth, the departure falls as the square of the ratio of Debye length to transition width. At a kink, where $(\ln N)'$ jumps by $\Delta$, $L^2w''$ is not negligible and the departure is about $L|\Delta|/2$, which falls only as the first power: a linear ramp between the two levels of the example over $20L_2$ departs by 1.2\,\%, against 0.06\,\% from (\ref{eq:slow}) inside the ramp. To test this, the abrupt step was replaced by
\begin{equation}
N=N_2+\tfrac12(N_1-N_2)\left[1-\tanh(x/a)\right]
\end{equation}
with $a=20L_2=8177$ nm. The full numerical solution departs from neutrality by at most 0.035\,\%, and (\ref{eq:slow}) gives 0.036\,\%. The two donor levels are those of the opening example, where the departure reaches 24\,\%. What defeats the electrons is therefore a change that is sharp on the scale of the Debye length.

\section{How far a real layer departs from the model}

A real donor transition has a finite width, since growth and later heating spread the dopants. With $a=100$ nm, a rough assumed value, the peak field falls from 141.9 to 118.9 V/cm, or by 16\,\%. That far exceeds the linearization error. In the buffer example $L_1=L_2/10\approx41$ nm, shorter than this transition, so the abrupt value of 5206 V/cm should not be applied to such a graded layer; the peak field there is about 2600 V/cm. A cube of side $L_1$ in that buffer also holds less than one donor on average.

Donors are also discrete. A cube of side $L_2$ holds about 7 of them. If they sit at random and each has the screened potential $\varphi=(q/4\pi\varepsilon r)e^{-r/L_2}$, the variance of the local potential is
\begin{equation}
N_2\int_0^\infty\varphi^2\,4\pi r^2dr=\frac{N_2q^2L_2}{8\pi\varepsilon^2}
=\frac{V_T^2}{8\pi N_2L_2^3},
\end{equation}
where the last step uses $q/\varepsilon=V_T/(N_2L_2^2)$. Its root is 2.0 mV, a fifth of the 10.5 mV step. The one-dimensional profile is thus at best an average over the plane, not the potential along one line through the crystal.

Other effects are small in the example at 300 K. About $6\times10^{-5}$ of the donors are neutral, the degeneracy correction is $2\times10^{-6}$, and holes number $10^{-8}$ of the electrons on the light side. The thermal wavelength is 3\,\% of $L_1$, and the field is below a thousandth of a rough breakdown field of $2\times10^5$ V/cm. At 425 K the estimated hole fraction rises to roughly 3\,\%, and the linear field, still computed without holes, to 168 V/cm; holes lower the field by about 2\,\%.

The results describe equilibrium. They do not apply when reverse bias has emptied the layer of electrons or forward bias has flooded it with both carriers. With a small current density $J$, the zero-current balance remains a good start near the step if $J/(q\mu n)$ is much smaller than $E_0$. In the example, with a mobility of $1400\,\mathrm{cm^2/Vs}$, the two are equal at about $4\,\mathrm{A/cm^2}$, so the condition admits only currents well below that. Far from the step the built-in field vanishes and only the field that drives the current is left.

\section{What to do about it}

\begin{itemize}
\item Compare the donor transition width with the Debye lengths. If it is much longer, use $n\approx N$ and estimate the error from (\ref{eq:slow}), or from $L|\Delta|/2$ where the profile has a kink. If it is much shorter, treat the step as abrupt. In between, solve Poisson's equation with the actual donor profile.
\item For an abrupt step with $U$ well below 1, use (\ref{eq:AB}) and (\ref{eq:field}). For a larger one, use (\ref{eq:exactA}) and (\ref{eq:exactE}) at the plane and a numerical solution for the profile, provided the heavy side is nondegenerate and fully ionized. In silicon at 300 K this excludes heavily doped substrates of about $10^{18}\,\mathrm{cm^{-3}}$ and above.
\item Do not read an equilibrium electron profile as a donor profile within a few Debye lengths of a step. Its integral is safer: over a window reaching several Debye lengths into both sides, the missing and extra electrons nearly cancel, so the total closely matches the donors. With three Debye lengths on each side the remainder is 0.6\,\% of the transferred charge in the opening example and 5\,\% in the buffer example.
\item In a simulation, do not impose $n=N$ at the step. Let the potential be continuous, and choose a mesh that resolves the shorter Debye length.
\item To lower the peak of the built-in field, grade the doping over several Debye lengths. This spreads the field out, but the total potential step $V_TU$ remains. Cooling within the range of full ionization narrows the transition but does not remove the mismatch at the plane.
\end{itemize}

The numerical output below lists the values for both steps and for the neglected effects.

\section*{Computed results}
\begin{verbatim}
temperature: 300 K; relative permittivity: 11.7
heavy donors N1: 1.50e+14 cm^-3; light N2: 1.00e+14 cm^-3
thermal voltage: 25.852 mV
U = ln(N1/N2): 0.4055; potential step: 10.48 mV
Debye length L1: 333.8 nm; L2: 408.8 nm
linear A: 0.1823; B: 0.2232
linear potential shares: 4.71 and 5.77 mV
linear interface field: 141.1 V/cm
linear transferred electrons: 9.126e+08 cm^-2
same, numerical linear equation: 9.126e+08 cm^-2
linear n at 0-: 1.2266e+14 cm^-3
linear n at 0+: 1.2232e+14 cm^-3
spurious linear density jump: 3.41e+11 cm^-3
nonlinear A: 0.1891; B: 0.2164
nonlinear n at 0: 1.2416e+14 cm^-3
nonlinear interface field: 141.9 V/cm
nonlinear transferred electrons: 9.178e+08 cm^-2
x (nm), donors, linear n, nonlinear n (all cm^-3):
 -1000 1.500e+14 1.486e+14 1.485e+14
  -500 1.500e+14 1.439e+14 1.436e+14
  -200 1.500e+14 1.350e+14 1.350e+14
   200 1.000e+14 1.137e+14 1.140e+14
   500 1.000e+14 1.066e+14 1.064e+14
  1000 1.000e+14 1.019e+14 1.018e+14
transferred charge, 150 K over 300 K: 0.7071
slow doping: tanh width 8177 nm
slow doping: largest |n-N|/N 0.0353 %
slow doping: L^2 (ln N)'' gives 0.0357 %
large step: 1.0e+16 to 1.0e+14 cm^-3, U 4.605
large step A: linear 0.4187, nonlinear 0.9535
large step B: linear 4.1865, nonlinear 3.6517
large step field: linear 2647, nonlinear 5206 V/cm
large step linear n at 0-: 5.813e+15 cm^-3
large step linear n at 0+: 5.187e+14 cm^-3
large step nonlinear n at 0: 3.854e+15 cm^-3
neglected: donor transition, tanh width 100 nm (rough)
  peak field with it: 118.9 V/cm
  reduction from abrupt nonlinear: 16.2 %
neglected: random donors, donors per L2^3: 6.83
  rms local potential, light side: 1.97 mV
neglected: neutral donor fraction (45 meV level): 6.1e-05
neglected: relative degeneracy correction: 1.9e-06
neglected: holes/electrons, light side, 300 K: 1.0e-08
rough intrinsic density at 425 K: 1.6e+13 cm^-3
  holes/electrons there, roughly: 2.7e-02
  linear interface field at 425 K: 168.0 V/cm
neglected: thermal wavelength (mass 0.19): 9.9 nm
  thermal wavelength / L1: 0.030
field / rough breakdown field of 2e5 V/cm: 7.1e-04
\end{verbatim}
